\section*{Short-range exchange of a closed shell at large $\mu$}

\textbf{Problem.} The electron repulsion at distance $u$ is split into a long-range part $\operatorname{erf}(\mu u)/u$ and a short-range part
\begin{equation}
w(u)=\frac{\operatorname{erfc}(\mu u)}{u},\qquad \mu>0 .
\label{eq:w}
\end{equation}
For a closed-shell determinant, derive the first two terms of the short-range exchange energy in powers of $1/\mu$ and bound the remainder. Find the order to which the local-density approximation (LDA) reproduces this expansion. Evaluate the results for a model of the Be atom.

\subsection*{Premises and conventions}

Hartree atomic units are used: lengths are in bohr, energies in hartree and $\mu$ in inverse bohr. Integrals without limits extend over all space. The Fourier transform is $\tilde f(\mathbf k)=\int f(\mathbf r)\,e^{-i\mathbf k\cdot\mathbf r}\,d^3r$.

\begin{enumerate}
\item[(P1)] The state is a single determinant of $N$ electrons in which $N/2$ real orthonormal spatial orbitals $\phi_i$ are each occupied with both spins. No equation for the orbitals is assumed, so they may be Kohn--Sham or generalised Kohn--Sham orbitals.
\item[(P2)] The orbitals are bounded, and each product $\rho_{ij}=\phi_i\phi_j$ has a square-integrable gradient and Laplacian, taken in the sense of distributions. This admits a nuclear cusp: it produces a term proportional to $1/r$ in the Laplacian, and $1/r^2$ is integrable at the origin in three dimensions.
\item[(P3)] The orbitals are held fixed as $\mu$ varies.
\end{enumerate}

Indices $i,j$ run over the $N/2$ spatial orbitals, and $a,b$ over the $N$ occupied spin orbitals $\psi_a$. The spin-summed density matrix and the density are
\begin{equation}
\gamma(\mathbf r,\mathbf r')=2\sum_i\phi_i(\mathbf r)\phi_i(\mathbf r'),\qquad
n(\mathbf r)=\gamma(\mathbf r,\mathbf r)=2\sum_i\phi_i^2 .
\label{eq:gamma}
\end{equation}
The kinetic energy density includes both spins:
\begin{equation}
\tau=\frac12\sum_a|\nabla\psi_a|^2=\sum_i|\nabla\phi_i|^2 .
\label{eq:tau}
\end{equation}

\subsection*{Step 1. Exchange as a sum over orbital products}

By the Slater--Condon rules, the expectation value of the pair interaction $w$ in a determinant is
\begin{equation}
\langle W\rangle=\frac12\sum_{a,b}\bigl[\langle ab|w|ab\rangle-\langle ab|w|ba\rangle\bigr].
\end{equation}
The direct terms add up to the short-range Hartree energy. The remaining terms define the short-range exchange energy $E_x^{\mathrm{sr}}$. An exchange integral between opposite spins vanishes because the spin functions are orthogonal. Each ordered pair $(i,j)$ therefore occurs twice, once for each spin, which cancels the factor $1/2$:
\begin{equation}
E_x^{\mathrm{sr}}=-\sum_{i,j}\iint\rho_{ij}(\mathbf r)\,w(|\mathbf r-\mathbf r'|)\,\rho_{ij}(\mathbf r')\,d^3r\,d^3r' .
\label{eq:pairs}
\end{equation}
Squaring $\gamma$ in Eq.~\eqref{eq:gamma} gives $\gamma^2=4\sum_{i,j}\rho_{ij}(\mathbf r)\rho_{ij}(\mathbf r')$, so an equivalent form is
\begin{equation}
E_x^{\mathrm{sr}}=-\frac14\iint\gamma(\mathbf r,\mathbf r')^2\,w(|\mathbf r-\mathbf r'|)\,d^3r\,d^3r' .
\label{eq:exgamma}
\end{equation}

Each $\rho_{ij}$ is square-integrable, being a bounded function times a normalised one, and $w$ is integrable over space. The convolution theorem and Parseval's theorem thus apply to Eq.~\eqref{eq:pairs} and give
\begin{equation}
E_x^{\mathrm{sr}}=-\int\frac{d^3k}{(2\pi)^3}\,P(\mathbf k)\,\tilde w(k),\qquad
P(\mathbf k)=\sum_{i,j}|\tilde\rho_{ij}(\mathbf k)|^2\ge0 .
\label{eq:exk}
\end{equation}
By (P3), $P$ is independent of $\mu$.

\subsection*{Step 2. Fourier transform of the interaction}

Rescaling the integration variable in the definition of the complementary error function writes $w$ as a superposition of Gaussians:
\begin{equation}
w(u)=\frac{2}{\sqrt\pi}\int_\mu^\infty e^{-t^2u^2}\,dt .
\end{equation}
The transform of $e^{-t^2u^2}$ is $\pi^{3/2}t^{-3}e^{-k^2/4t^2}$. The double integral over $t$ and $\mathbf u$ converges absolutely, so Fubini's theorem allows the order to be exchanged. With the substitution $s=\mu^2/t^2$, for which $t^{-3}dt=-ds/(2\mu^2)$,
\begin{equation}
\tilde w(k)=2\pi\int_\mu^\infty\frac{e^{-k^2/4t^2}}{t^3}\,dt
=\frac{\pi}{\mu^2}\int_0^1e^{-sk^2/4\mu^2}\,ds .
\end{equation}
Hence
\begin{equation}
\tilde w(k)=\frac{\pi}{\mu^2}\,g\!\left(\frac{k^2}{4\mu^2}\right)
=\frac{4\pi}{k^2}\left(1-e^{-k^2/4\mu^2}\right),\qquad
g(x)=\int_0^1e^{-sx}\,ds=\frac{1-e^{-x}}{x}.
\label{eq:wk}
\end{equation}

\subsection*{Step 3. Expansion with a bounded remainder}

The integral in Eq.~\eqref{eq:exk} includes wave numbers larger than any fixed $\mu$, so we need an estimate of $g$ that holds for all $x\ge0$. Taylor's theorem with the Lagrange remainder gives, for $z\ge0$,
\begin{equation}
e^{-z}=1-z+\frac{z^2}{2}\,e^{-\theta z},\qquad 0<\theta<1 .
\end{equation}
The last term lies between $0$ and $z^2/2$. Put $z=sx$ and integrate over $s$ from $0$ to $1$:
\begin{equation}
g(x)=1-\frac x2+h(x),\qquad 0\le h(x)\le\frac{x^2}{6},\qquad
\lim_{x\to0}\frac{h(x)}{x^2}=\frac16 .
\label{eq:g}
\end{equation}

Define the moments
\begin{equation}
M_{p}=\int\frac{d^3k}{(2\pi)^3}\,k^{p}\,P(\mathbf k).
\end{equation}
A gradient becomes a factor $i\mathbf k$ under the Fourier transform, so Parseval's theorem gives
\begin{equation}
M_0=\sum_{i,j}\int\rho_{ij}^2\,d^3r,\quad
M_2=\sum_{i,j}\int|\nabla\rho_{ij}|^2\,d^3r,\quad
M_4=\sum_{i,j}\int(\nabla^2\rho_{ij})^2\,d^3r .
\label{eq:moments}
\end{equation}
All three are finite by (P2). Inserting Eqs.~\eqref{eq:wk} and \eqref{eq:g} into Eq.~\eqref{eq:exk}, with $x=k^2/4\mu^2$, yields
\begin{equation}
E_x^{\mathrm{sr}}=-\frac{\pi M_0}{\mu^2}+\frac{\pi M_2}{8\mu^4}-R,\qquad
R=\frac{\pi}{\mu^2}\int\frac{d^3k}{(2\pi)^3}\,P(\mathbf k)\,h\!\left(\frac{k^2}{4\mu^2}\right).
\label{eq:expansion}
\end{equation}
Because $P\ge0$, the bounds on $h$ carry over to the integral. With $x^2/6=k^4/(96\mu^4)$,
\begin{equation}
0\le R\le R_{\max}=\frac{\pi M_4}{96\,\mu^6}.
\label{eq:bound}
\end{equation}
The integrand of $\mu^6R$ is bounded by the integrable function $\pi k^4P/96$ and tends to it at each $\mathbf k$. By the dominated convergence theorem, $R/R_{\max}\to1$ as $\mu\to\infty$.

\subsection*{Step 4. The coefficients in terms of $n$ and $\tau$}

Equations~\eqref{eq:gamma} and \eqref{eq:tau} supply three sums, the second being half the gradient of the first:
\begin{equation}
\sum_i\phi_i^2=\frac n2,\qquad
\sum_i\phi_i\nabla\phi_i=\frac{\nabla n}{4},\qquad
\sum_i|\nabla\phi_i|^2=\tau .
\label{eq:sums}
\end{equation}
The double sum in $M_0$ factorises, $\sum_{i,j}\phi_i^2\phi_j^2=(n/2)^2$, so that
\begin{equation}
M_0=\frac14\int n^2\,d^3r .
\label{eq:M0}
\end{equation}
For $M_2$, the product rule gives $\nabla\rho_{ij}=\phi_j\nabla\phi_i+\phi_i\nabla\phi_j$. Squaring and summing,
\begin{equation}
\begin{aligned}
\sum_{i,j}|\nabla\rho_{ij}|^2
&=\sum_{i,j}\Bigl[\phi_j^2|\nabla\phi_i|^2+\phi_i^2|\nabla\phi_j|^2
+2(\phi_i\nabla\phi_i)\cdot(\phi_j\nabla\phi_j)\Bigr]\\
&=2\cdot\frac n2\,\tau+2\left|\frac{\nabla n}{4}\right|^2 .
\end{aligned}
\end{equation}
Therefore
\begin{equation}
M_2=\int\left(n\tau+\frac{|\nabla n|^2}{8}\right)d^3r .
\label{eq:M2}
\end{equation}

\textbf{Result.} Under (P1)--(P3),
\begin{equation}
\boxed{\,E_x^{\mathrm{sr}}=-\frac{\pi}{4\mu^2}\int n^2\,d^3r
+\frac{\pi}{8\mu^4}\int\left(n\tau+\frac{|\nabla n|^2}{8}\right)d^3r+O(\mu^{-6})\,}
\label{eq:result}
\end{equation}
with the remainder $-R$ bounded by Eq.~\eqref{eq:bound}.

Let $E^{(1)}$ be the first term of Eq.~\eqref{eq:result} and $E^{(2)}$ the sum of the first two. The integral form of $g$ shows that $g\le1$, which gives $E_x^{\mathrm{sr}}\ge E^{(1)}$. The inequality $R\ge0$ gives $E_x^{\mathrm{sr}}\le E^{(2)}$. The two truncations thus bracket the energy for every $\mu>0$:
\begin{equation}
E^{(1)}\le E_x^{\mathrm{sr}}\le E^{(2)} .
\label{eq:bracket}
\end{equation}

\subsection*{Step 5. Check in real space}

For this step assume in addition that the orbitals are smooth and decay rapidly together with their derivatives. The two lowest even moments of the interaction are
\begin{equation}
\int w\,d^3u=4\pi\int_0^\infty u\operatorname{erfc}(\mu u)\,du=\frac{\pi}{\mu^2},\qquad
\int u^2w\,d^3u=\frac{3\pi}{4\mu^4}.
\label{eq:wmoments}
\end{equation}
They equal $\tilde w$ and $-\nabla_k^2\tilde w$ at $k=0$, and follow from $\tilde w=\pi/\mu^2-\pi k^2/(8\mu^4)+\dots$ with $\nabla_k^2k^2=6$.

Set $\mathbf r'=\mathbf r+\mathbf u$ in Eq.~\eqref{eq:exgamma} and average the Taylor series of $\gamma^2$ over the directions of $\mathbf u$. Odd powers drop out, and the quadratic term becomes $(u^2/6)\nabla'^2\gamma^2$, where the prime denotes differentiation with respect to $\mathbf r'$. At $\mathbf r'=\mathbf r$, the second sum in Eq.~\eqref{eq:sums} and its divergence give
\begin{equation}
\nabla'\gamma=\frac{\nabla n}{2},\qquad
\nabla'^2\gamma=2\sum_i\phi_i\nabla^2\phi_i=\frac{\nabla^2n}{2}-2\tau .
\end{equation}
Since $\nabla'^2\gamma^2=2\gamma\nabla'^2\gamma+2|\nabla'\gamma|^2$, the spherical average is
\begin{equation}
\overline{\gamma^2}=n^2+\frac{u^2}{6}\left(n\nabla^2n-4n\tau+\frac{|\nabla n|^2}{2}\right)+O(u^4).
\label{eq:hole}
\end{equation}
Integration by parts turns $\int n\nabla^2n\,d^3r$ into $-\int|\nabla n|^2\,d^3r$, so the bracket integrates to $-4M_2$. With Eq.~\eqref{eq:wmoments}, the two terms of the energy are
\begin{equation}
-\frac14\cdot\frac{\pi}{\mu^2}\int n^2\,d^3r
\qquad\text{and}\qquad
-\frac14\cdot\frac16\cdot\frac{3\pi}{4\mu^4}\,(-4M_2)=\frac{\pi M_2}{8\mu^4},
\end{equation}
in agreement with Eq.~\eqref{eq:result}. In terms of the exchange hole $-\gamma^2/(2n)$, the first term comes from its value $-n/2$ at $u=0$, and the second from the curvature of its spherical average there.

\subsection*{Step 6. The local-density approximation}

The LDA is defined by $E_x^{\mathrm{sr,LDA}}=\int e(n(\mathbf r))\,d^3r$, where $e(n)$ is the short-range exchange energy per volume of the spin-unpolarised uniform gas of density $n$. In that gas plane waves fill a sphere of radius $k_F=(3\pi^2n)^{1/3}$ and volume $V_F=4\pi k_F^3/3=(2\pi)^3n/2$. Its density matrix is real:
\begin{equation}
\gamma(\mathbf u)=2\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\,e^{i\mathbf k\cdot\mathbf u}.
\end{equation}
Equation~\eqref{eq:exgamma}, taken per unit volume, becomes
\begin{equation}
e(n)=-\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\int_{k'<k_F}\frac{d^3k'}{(2\pi)^3}\,\tilde w(|\mathbf k-\mathbf k'|).
\end{equation}

Put $\mathbf q=\mathbf k-\mathbf k'$ and $q=2k_Fy$, with $0\le y\le1$. At fixed $\mathbf q$, the remaining integral is the volume common to two Fermi spheres whose centres are $q$ apart. This region consists of two equal caps and has the volume
\begin{equation}
2\pi\int_{k_Fy}^{k_F}(k_F^2-z^2)\,dz=V_F\left(1-\frac{3y}{2}+\frac{y^3}{2}\right).
\end{equation}
Using $4\pi q^2dq=24V_Fy^2dy$ and writing $\beta=k_F/\mu$, we obtain
\begin{equation}
e(n)=-\frac{\pi n^2}{4\mu^2}\int_0^1p(y)\,g(\beta^2y^2)\,dy,\qquad
p(y)=24y^2\left(1-\frac{3y}{2}+\frac{y^3}{2}\right).
\label{eq:gas}
\end{equation}
The weight $p$ is non-negative, being proportional to a volume. Term-by-term integration gives
\begin{equation}
\int_0^1p\,dy=1,\qquad\int_0^1y^2p\,dy=\frac{3}{10},\qquad\int_0^1y^4p\,dy=\frac{9}{70}.
\end{equation}
Insert Eq.~\eqref{eq:g} into Eq.~\eqref{eq:gas} and integrate over $\mathbf r$ with the local value of $k_F$:
\begin{equation}
E_x^{\mathrm{sr,LDA}}=-\frac{\pi}{4\mu^2}\int n^2\,d^3r+\frac{\pi M_2^{\mathrm{LDA}}}{8\mu^4}-R^{\mathrm{LDA}},\qquad
0\le R^{\mathrm{LDA}}\le\frac{\pi M_4^{\mathrm{LDA}}}{96\,\mu^6},
\label{eq:lda}
\end{equation}
where
\begin{equation}
M_2^{\mathrm{LDA}}=\int n\tau_0\,d^3r,\qquad
\tau_0=\frac{3}{10}\,nk_F^2,\qquad
M_4^{\mathrm{LDA}}=\frac{18}{35}\int n^2k_F^4\,d^3r .
\label{eq:ldamoments}
\end{equation}
These integrals are finite because $n$ is bounded and integrable.

The $\mu^{-2}$ terms of Eqs.~\eqref{eq:result} and \eqref{eq:lda} are identical, which proves that the LDA is exact at leading order under (P1)--(P3). Subtraction leaves
\begin{equation}
E_x^{\mathrm{sr}}-E_x^{\mathrm{sr,LDA}}
=\frac{\pi}{8\mu^4}\int\left[n(\tau-\tau_0)+\frac{|\nabla n|^2}{8}\right]d^3r+O(\mu^{-6}).
\label{eq:difference}
\end{equation}
Division by $E_x^{\mathrm{sr}}=-\pi M_0/\mu^2+O(\mu^{-4})$ gives
\begin{equation}
\frac{E_x^{\mathrm{sr,LDA}}}{E_x^{\mathrm{sr}}}
=1+\frac{M_2-M_2^{\mathrm{LDA}}}{8M_0\,\mu^2}+O(\mu^{-4}).
\label{eq:ratio}
\end{equation}

To evaluate the LDA at finite $\mu$, insert $g(x)=(1-e^{-x})/x$ into Eq.~\eqref{eq:gas} and use $k_F^3=3\pi^2n$:
\begin{equation}
e(n)=-\frac{2nk_F}{\pi}\,J(\beta),\qquad
J(\beta)=\int_0^1\left(1-\frac{3y}{2}+\frac{y^3}{2}\right)\left(1-e^{-\beta^2y^2}\right)dy .
\label{eq:J}
\end{equation}
The polynomial integrates to $3/8$, and the three Gaussian integrals give
\begin{equation}
J(\beta)=\frac38-\frac{\sqrt\pi\operatorname{erf}\beta}{2\beta}
+\frac{3\,(1-e^{-\beta^2})}{4\beta^2}
-\frac{1-(1+\beta^2)e^{-\beta^2}}{4\beta^4}.
\end{equation}
In the Coulomb limit $\mu\to0$, $J$ tends to $3/8$.

\subsection*{Step 7. Numerical illustration: a model Be atom}

Model the configuration $1s^22s^2$ with two normalised Slater functions,
\begin{equation}
\chi_1=N_1e^{-\zeta_1r},\quad \chi_2=N_2\,r\,e^{-\zeta_2r},\qquad
N_1^2=\frac{\zeta_1^3}{\pi},\quad N_2^2=\frac{\zeta_2^5}{3\pi}.
\end{equation}
The exponents are assumed parameters, $\zeta_1=3.7$ and $\zeta_2=1.0$ in inverse bohr, and all numbers below belong to this model. Schmidt orthogonalisation gives
\begin{equation}
\phi_1=\chi_1,\qquad\phi_2=\frac{\chi_2-S\chi_1}{\sqrt{1-S^2}},\qquad
S=\frac{24\pi N_1N_2}{(\zeta_1+\zeta_2)^4}=0.2021.
\end{equation}
The orbital products are combinations of $r^me^{-cr}$ with $m=0,1,2$. Their Laplacians grow no faster than $1/r$ at the origin and decay exponentially, so (P2) holds.

Denote the transform of $r^me^{-cr}$ by $T_m(c)$. Radial integration gives $T_0$, and $T_{m+1}=-\partial T_m/\partial c$ gives the others:
\begin{equation}
T_0=\frac{8\pi c}{(c^2+k^2)^2},\qquad
T_1=\frac{8\pi(3c^2-k^2)}{(c^2+k^2)^3},\qquad
T_2=\frac{96\pi c\,(c^2-k^2)}{(c^2+k^2)^4}.
\end{equation}
The transforms of $\chi_1^2$, $\chi_1\chi_2$ and $\chi_2^2$ are then $A=N_1^2T_0(2\zeta_1)$, $B=N_1N_2T_1(\zeta_1+\zeta_2)$ and $C=N_2^2T_2(2\zeta_2)$. Counting both $\rho_{12}$ and $\rho_{21}$,
\begin{equation}
P(k)=A^2+\frac{2(B-SA)^2}{1-S^2}+\frac{(C-2SB+S^2A)^2}{(1-S^2)^2}.
\end{equation}
Since $P$ is spherical, Eqs.~\eqref{eq:exk} and \eqref{eq:wk} reduce to a single quadrature:
\begin{equation}
E_x^{\mathrm{sr}}=-\frac2\pi\int_0^\infty P(k)\left(1-e^{-k^2/4\mu^2}\right)dk .
\label{eq:quad}
\end{equation}
Here $P\ge A^2$, and $A^2$ falls off as $k^{-8}$. The radial integrand $k^8P$ of $M_6$ therefore does not tend to zero, and $M_6$ diverges. For this model the term-by-term expansion cannot be carried to order $\mu^{-8}$.

Radial integration gives, in atomic units,
\begin{equation}
\int n^2\,d^3r=8.587,\qquad
\int n\tau\,d^3r=60.08,\qquad
\frac18\int|\nabla n|^2\,d^3r=59.68.
\end{equation}
Thus $M_0=2.147$ and $M_2=119.8$, while Eq.~\eqref{eq:ldamoments} gives $M_2^{\mathrm{LDA}}=108.2$. With $M_4$ from Eq.~\eqref{eq:moments}, the expansion is
\begin{equation}
E_x^{\mathrm{sr}}=-\frac{6.744}{\mu^2}+\frac{47.03}{\mu^4}-R,\qquad
0\le R\le\frac{1082.7}{\mu^6}.
\end{equation}
The LDA has the same first coefficient, and its second coefficient is $42.51$.

In the table, $E_x^{\mathrm{sr}}$ comes from Eq.~\eqref{eq:quad}, the LDA energy from the radial integral of Eq.~\eqref{eq:J}, and $R=E^{(2)}-E_x^{\mathrm{sr}}$. Energies are in hartree and $\mu$ is in inverse bohr.

\begin{center}
\begin{tabular}{cccccc}
\hline
$\mu$ & $E^{(1)}$ & $E_x^{\mathrm{sr}}$ & $E^{(2)}$ & $R/R_{\max}$ & $E_x^{\mathrm{sr,LDA}}/E_x^{\mathrm{sr}}$\\
\hline
5 & $-0.2697742$ & $-0.2190165$ & $-0.1945299$ & $0.353$ & $0.99097$\\
10 & $-0.0674436$ & $-0.0633576$ & $-0.0627408$ & $0.570$ & $1.00196$\\
20 & $-0.0168609$ & $-0.0165796$ & $-0.0165670$ & $0.746$ & $1.00123$\\
40 & $-0.0042152$ & $-0.0041971$ & $-0.0041969$ & $0.861$ & $1.00038$\\
\hline
\end{tabular}
\end{center}

In each row the energy lies inside the bracket of Eq.~\eqref{eq:bracket} and is closer to $E^{(2)}$ than to $E^{(1)}$. The ratio $R/R_{\max}$ stays below one, as Eq.~\eqref{eq:bound} requires, and rises from row to row.

In the Coulomb limit the same orbitals give an exchange energy of $-2.720$ hartree and an LDA value of $-2.357$ hartree, a ratio of $0.866$. Each tabulated LDA ratio is closer to one than this. At large $\mu$, Eq.~\eqref{eq:ratio} becomes
\begin{equation}
\frac{E_x^{\mathrm{sr,LDA}}}{E_x^{\mathrm{sr}}}=1+\frac{0.670}{\mu^2}+O(\mu^{-4}).
\end{equation}
At $\mu=40$ inverse bohr these two terms give $1.00042$, against $1.00038$ from the quadratures.